# A localised vibration at one stiffened spring in a monatomic chain: verification in Python

```python
"""One stiffened spring in a uniform monatomic chain.

Result under test: with host springs K, masses m and one spring K(1+delta),
delta > 0, exactly one mode lies above the host band.  It is odd about the
centre of the stiff spring, successive displacements have the ratio -r with
r = 1/(1+2 delta), and
    omega_bound / omega_max = (1+delta)/sqrt(1+2 delta),
where omega_max = 2 sqrt(K/m).  For delta = 0.5 the ratio is 1.061.
Matrices are in units of K/m, so the host band runs from 0 to 4.
The program also sizes second-neighbour springs, the mean-field part of
anharmonic softening and the effect of three dimensions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e, i1e
from scipy.sparse import identity, kron, diags, lil_matrix
from scipy.sparse.linalg import eigsh

N = 400                      # atoms in the ring, stiff spring in the middle
LEFT, RIGHT = N // 2 - 1, N // 2


def ring_matrix(delta, second=0.0):
    """Dynamical matrix of the ring, built spring by spring."""
    matrix = np.zeros((N, N))
    for i in range(N):
        first = 1.0 + (delta if i == LEFT else 0.0)
        for step, k in ((1, first), (2, second)):
            j = (i + step) % N
            matrix[i, i] += k
            matrix[j, j] += k
            matrix[i, j] -= k
            matrix[j, i] -= k
    return matrix


def ratio_formula(delta):
    return (1 + delta) / np.sqrt(1 + 2 * delta)


# ---- bound mode: diagonalization against the derived formulas ----
for delta in (0.1, 0.3, 0.5, 1.0, 3.0):
    values, vectors = np.linalg.eigh(ring_matrix(delta))
    assert np.sum(values > 4 + 1e-9) == 1
    mode = vectors[:, -1]
    r = 1 / (1 + 2 * delta)
    assert abs(np.sqrt(values[-1] / 4) - ratio_formula(delta)) < 1e-10
    assert np.allclose(mode, -mode[::-1], atol=1e-9)
    assert abs(mode[RIGHT + 1] / mode[RIGHT] + r) < 1e-8
    assert abs(mode[RIGHT + 2] / mode[RIGHT + 1] + r) < 1e-8
    kinetic = mode[LEFT]**2 + mode[RIGHT]**2
    potential = (1 + delta) * (mode[RIGHT] - mode[LEFT])**2 / values[-1]
    assert abs(kinetic - (1 - r**2)) < 1e-8
    assert abs(potential - (1 - r)) < 1e-8
    if delta == 0.5:
        val_half, vec_half = values, vectors
        kinetic_half, potential_half = kinetic, potential
        mode_half = mode / mode[RIGHT]

# a softened or unchanged spring binds nothing
for delta in (0.0, -0.2, -0.5, -0.9):
    assert np.linalg.eigvalsh(ring_matrix(delta))[-1] < 4 + 1e-9

# even modes alone never leave the band
half = np.eye(N // 2)
even_basis = np.vstack([half, half[::-1]]) / np.sqrt(2)
even_top = np.linalg.eigvalsh(even_basis.T @ ring_matrix(0.5) @ even_basis)[-1]
assert even_top < 4 + 1e-9

ratio = np.sqrt(val_half[-1] / 4)
assert round(ratio, 3) == 1.061

# small stiffening: the relative rise tends to delta^2/2
small = 0.05
rise_small = np.sqrt(np.linalg.eigvalsh(ring_matrix(small))[-1] / 4) - 1
assert abs(rise_small / (small**2 / 2) - 1) < 3 * small

# ---- worked example in the regime of silicon (001) planes ----
mass_u, K, spacing_nm = 28.0, 110.0, 0.136
mass = mass_u * const.atomic_mass
unit_omega = np.sqrt(K / mass)
f_max = 2 * unit_omega / (2 * np.pi) / 1e12
f_bound = ratio * f_max
to_meV = const.h * 1e12 / const.e * 1e3
decay_nm = spacing_nm / -np.log(abs(mode_half[RIGHT + 1]))

# ---- neglected effect 1: second-neighbour springs ----
f_half_zone = 12.0           # rough half-zone frequency, THz
second = (f_half_zone / f_max)**2 - 0.5
host2 = np.linalg.eigvalsh(ring_matrix(0.0, second))
assert abs(host2[-1] - 4) < 1e-9          # band top is unchanged
quarter_wave = np.cos(np.pi * np.arange(N) / 2)
image = ring_matrix(0.0, second) @ quarter_wave
assert np.allclose(image, 4 * (f_half_zone / f_max)**2 * quarter_wave)
val2 = np.linalg.eigvalsh(ring_matrix(0.5, second))
assert np.sum(val2 > 4 + 1e-9) == 1
ratio_second = np.sqrt(val2[-1] / 4)

# ---- neglected effect 2: anharmonic softening of Morse springs ----
# Morse energy (k/(2a^2)) (1-exp(-a s))^2; Gaussian stretch with variance
# sigma^2 about the length of zero mean force gives k exp(-a^2 sigma^2).
# This mean-field average leaves out the frequency shift from the cubic part
# of the force, which is larger: classical dynamics of this Morse chain at
# 400 K lowers the bound mode by about 0.4 THz in all, and the top of the host
# band by slightly more.
for x in (0.01, 0.2):        # x = a^2 sigma^2, stretch measured in 1/a
    def gaussian_mean(function):
        def integrand(y):
            s = 1.5 * x + np.sqrt(x) * y
            return function(s) * np.exp(-y * y / 2) / np.sqrt(2 * np.pi)
        return quad(integrand, -12, 12, epsabs=1e-12)[0]
    force = gaussian_mean(lambda s: np.exp(-s) - np.exp(-2 * s))
    curvature = gaussian_mean(lambda s: 2 * np.exp(-2 * s) - np.exp(-s))
    assert abs(force) < 1e-9 and abs(curvature - np.exp(-x)) < 1e-9


def stretch_variance(i, j, temperature):
    """Quantum thermal variance of u_j - u_i in m^2, uniform drift left out."""
    omega = unit_omega * np.sqrt(val_half[1:])
    weight = (vec_half[j, 1:] - vec_half[i, 1:])**2
    coth = 1 / np.tanh(const.hbar * omega / (2 * const.k * temperature))
    return np.sum(weight * const.hbar / (2 * mass * omega) * coth)


# classical limit: each spring has variance k_B T / (its spring constant)
hot = 1e5
assert abs(stretch_variance(N - 1, 0, hot) * K / (const.k * hot) - 1) < 0.01
assert abs(stretch_variance(LEFT, RIGHT, hot) * 1.5 * K / (const.k * hot) - 1) < 0.01

temperature, morse_per_nm = 400.0, 15.0
var_host = stretch_variance(N - 1, 0, temperature)
var_stiff = stretch_variance(LEFT, RIGHT, temperature)
soft_host = np.exp(-(morse_per_nm * 1e9)**2 * var_host)
soft_stiff = np.exp(-(morse_per_nm * 1e9)**2 * var_stiff)
delta_warm = 1.5 * soft_stiff / soft_host - 1
f_max_warm = f_max * np.sqrt(soft_host)
ratio_warm = ratio_formula(delta_warm)
f_bound_warm = f_max_warm * ratio_warm


# ---- neglected effect 3: one stiff bond in a scalar simple cubic lattice ----
def bond_green(z):
    """<b|(z-L)^-1|b> for bond vector b=(1,-1); the host band is 0 to 12."""
    def integrand(t):
        a, b = i0e(2 * t), i1e(2 * t)
        return np.exp(-(z - 12) * t) * 2 * a * a * (a + b)
    return quad(integrand, 0, np.inf, limit=400)[0]


site_green = quad(lambda t: i0e(2 * t)**3, 0, np.inf, limit=400)[0]
green_top = bond_green(12.0)
assert abs(green_top - (12 * site_green - 1) / 3) < 1e-5
threshold = 1 / green_top

# explicit 10x10x10 lattice with a strongly stiffened bond checks the condition
side, strong = 10, 4.0
line = diags([2.0, -1.0, -1.0, -1.0, -1.0], [0, 1, -1, side - 1, 1 - side],
             shape=(side, side))
one = identity(side)
lattice = (kron(kron(line, one), one) + kron(kron(one, line), one)
           + kron(kron(one, one), line))
bond = lil_matrix((side**3, side**3))
bond[0, 0] = bond[1, 1] = strong
bond[0, 1] = bond[1, 0] = -strong
start = np.random.default_rng(1).standard_normal(side**3)
top3d = eigsh((lattice + bond.tocsr()).tocsr(), k=1, which='LA', v0=start)[0][0]
root = brentq(lambda z: strong * bond_green(z) - 1, 12.01, 60)
assert abs(top3d - root) < 1e-5
assert threshold > 0.5       # a single 50 % stiffer bond does not bind here

# ---- printed numbers ----
print("MODEL, delta = 0.5")
print(f"m omega_b^2 / K from diagonalization: {val_half[-1]:.6f}")
print(f"omega_b / omega_max: {ratio:.6f}")
print(f"top even eigenvalue, units K/m: {even_top:.6f}")
print("displacements of atoms 1 to 4, first = 1:",
      " ".join(f"{v:.4f}" for v in mode_half[RIGHT:RIGHT + 4]))
print(f"kinetic energy share of two central atoms: {kinetic_half:.4f}")
print(f"potential energy share of stiff spring: {potential_half:.4f}")
print(f"relative rise at delta = {small}: {rise_small:.6f}")
print(f"delta^2/2 at delta = {small}: {small**2 / 2:.6f}")
print("EXAMPLE")
print(f"mass: {mass_u:.1f} u")
print(f"host spring: {K:.1f} N/m")
print(f"stiff spring: {1.5 * K:.1f} N/m")
print(f"plane spacing: {spacing_nm:.3f} nm")
print(f"host maximum frequency: {f_max:.3f} THz")
print(f"bound-mode frequency: {f_bound:.3f} THz")
print(f"gap above band: {f_bound - f_max:.3f} THz")
print(f"host maximum quantum: {f_max * to_meV:.2f} meV")
print(f"bound-mode quantum: {f_bound * to_meV:.2f} meV")
print(f"amplitude decay length (1/e): {decay_nm:.3f} nm")
print("NEGLECTED: SECOND NEIGHBOURS")
print(f"half-zone frequency, nearest neighbours: {f_max / np.sqrt(2):.2f} THz")
print(f"half-zone frequency, rough input: {f_half_zone:.1f} THz")
print(f"K2/K: {second:.4f}")
print(f"omega_b / omega_max with K2: {ratio_second:.4f}")
print(f"bound-mode frequency with K2: {ratio_second * f_max:.2f} THz")
print("NEGLECTED: ANHARMONICITY")
print(f"temperature: {temperature:.0f} K")
print(f"Morse inverse range, rough input: {morse_per_nm:.1f} 1/nm")
print(f"rms stretch of host spring: {np.sqrt(var_host) * 1e9:.5f} nm")
print(f"rms stretch of stiff spring: {np.sqrt(var_stiff) * 1e9:.5f} nm")
print(f"host spring factor: {soft_host:.5f}")
print(f"stiff spring factor: {soft_stiff:.5f}")
print(f"host maximum, mean-field softening only: {f_max_warm:.3f} THz")
print(f"bound mode, mean-field softening only: {f_bound_warm:.3f} THz")
print(f"omega_b / omega_max, mean-field softening only: {ratio_warm:.4f}")
print("NEGLECTED: THREE DIMENSIONS (scalar simple cubic lattice)")
print(f"bond Green function at band top, units 1/K: {green_top:.4f}")
print(f"threshold delta for one stiff bond: {threshold:.3f}")
print("all good")
```

Running it gives:

```
MODEL, delta = 0.5
m omega_b^2 / K from diagonalization: 4.500000
omega_b / omega_max: 1.060660
top even eigenvalue, units K/m: 3.999753
displacements of atoms 1 to 4, first = 1: 1.0000 -0.5000 0.2500 -0.1250
kinetic energy share of two central atoms: 0.7500
potential energy share of stiff spring: 0.5000
relative rise at delta = 0.05: 0.001136
delta^2/2 at delta = 0.05: 0.001250
EXAMPLE
mass: 28.0 u
host spring: 110.0 N/m
stiff spring: 165.0 N/m
plane spacing: 0.136 nm
host maximum frequency: 15.483 THz
bound-mode frequency: 16.422 THz
gap above band: 0.939 THz
host maximum quantum: 64.03 meV
bound-mode quantum: 67.91 meV
amplitude decay length (1/e): 0.196 nm
NEGLECTED: SECOND NEIGHBOURS
half-zone frequency, nearest neighbours: 10.95 THz
half-zone frequency, rough input: 12.0 THz
K2/K: 0.1007
omega_b / omega_max with K2: 1.0707
bound-mode frequency with K2: 16.58 THz
NEGLECTED: ANHARMONICITY
temperature: 400 K
Morse inverse range, rough input: 15.0 1/nm
rms stretch of host spring: 0.00755 nm
rms stretch of stiff spring: 0.00634 nm
host spring factor: 0.98726
stiff spring factor: 0.99098
host maximum, mean-field softening only: 15.384 THz
bound mode, mean-field softening only: 16.332 THz
omega_b / omega_max, mean-field softening only: 1.0617
NEGLECTED: THREE DIMENSIONS (scalar simple cubic lattice)
bond Green function at band top, units 1/K: 0.6776
threshold delta for one stiff bond: 1.476
all good
```
